Hybrid matrix elements across a staggered diamond bond

**1. Two cases that can be seen through**

Two neighbouring atoms A and B in diamond each carry four sp³ hybrids. One hybrid on each atom faces the other atom; the remaining three are back hybrids. Every hybrid is half s in amplitude. If the Hamiltonian coupled only the two s orbitals, with strength V_ss, each of the 16 couplings between a hybrid on A and a hybrid on B would be

½ · ½ · V_ss = V_ss/4.

Pairs that point away from each other would then be coupled as strongly as the facing pair.

Suppose instead that only p orbitals perpendicular to the bond are coupled. The facing hybrids contain no such orbital, so all their couplings vanish, and only pairs of back hybrids remain. The sign of their coupling depends on whether their transverse parts point the same way or oppositely.

A model that keeps only the facing pair therefore assumes a particular cancellation among the s and p couplings. The theorem below gives that cancellation and what is left when it is incomplete.

**2. Assumptions and statement**

Let u be the unit vector from A to B. The assumptions are:

(i) The atoms are identical, and their real s and p orbitals form an orthonormal set.

(ii) The coupling is two-centre: it is unchanged by rotations about u, by reflections in planes containing u, and by inversion through the bond centre.

(iii) The hybrid directions on A are a₀ = u, a₁, a₂, a₃, with aᵢ·aⱼ = −1/3 for i ≠ j. Those on B are bᵢ = −aᵢ. This is the staggered arrangement of diamond.

A p orbital p_n has its positive lobe along n. The hybrids are

hᵢ = (s_A + √3 p_aᵢ)/2,  gᵢ = (s_B + √3 p_bᵢ)/2.

The bond integrals are V_ss, V_σ = ⟨p_u,A|H|p_u,B⟩, V_π for parallel p orbitals perpendicular to u, and

V_sp = ⟨s_A|H|p_u,B⟩.

The lobe of p_u,B nearest A is negative. Since H usually couples lobes of equal sign with a negative element, V_sp is usually positive. Inversion exchanges the atoms and reverses p, so ⟨p_u,A|H|s_B⟩ = −V_sp.

Theorem. The 16 elements ⟨hᵢ|H|gⱼ⟩ take four values: T1 for the facing pair, T2 for the six facing-back pairs, T3 for the three back-back pairs in trans position, and T4 for the six in gauche position. They are

T1 = [V_ss − 2√3 V_sp − 3V_σ]/4
T2 = [V_ss − (2/√3)V_sp + V_σ]/4
T3 = [V_ss + (2/√3)V_sp − V_σ/3 − (8/3)V_π]/4
T4 = [V_ss + (2/√3)V_sp − V_σ/3 + (4/3)V_π]/4.

The inverse map is

V_ss = [T1 + 6T2 + 3T3 + 6T4]/4
V_sp = (√3/4)[−T1 − 2T2 + T3 + 2T4]
V_σ = (3/4)[−T1 + 2T2 − (T3 + 2T4)/3]
V_π = T4 − T3.

**3. Two lemmas**

Lemma 1. The hybrids on one atom are orthonormal, and on A

s_A = ½ Σᵢ hᵢ,  p_u,A = (√3/2) Σᵢ (aᵢ·u) hᵢ.

Proof. Since ⟨p_n|p_n'⟩ = n·n',

⟨hᵢ|hⱼ⟩ = (1 + 3aᵢ·aⱼ)/4,

which is 1 for i = j and 0 for i ≠ j. An orbital is the sum of the hybrids weighted by its overlaps with them. These are ⟨hᵢ|s_A⟩ = ½ and ⟨hᵢ|p_u,A⟩ = (√3/2)aᵢ·u. ∎

The same holds on B with bᵢ and gᵢ. With a₀·u = 1, b₀·u = −1 and, for back hybrids, aᵢ·u = −1/3 and bᵢ·u = 1/3,

p_u,A = (√3/2)[h₀ − (h₁ + h₂ + h₃)/3]
p_u,B = (√3/2)[−g₀ + (g₁ + g₂ + g₃)/3].

Lemma 2. For a hybrid along a on A and one along b on B, the coupling T(a,b) obeys

4T(a,b) = V_ss + √3(b·u − a·u)V_sp + 3(a·u)(b·u)V_σ + 3[a·b − (a·u)(b·u)]V_π.

Proof. Expanding the two hybrids gives

4T = V_ss + √3⟨s_A|H|p_b⟩ + √3⟨p_a|H|s_B⟩ + 3⟨p_a|H|p_b⟩.

Split each p orbital into a part along u and a part across it. Rotation about u by 180° reverses the transverse part and leaves s and p_u unchanged, so mixed elements vanish. Hence

⟨s_A|H|p_b⟩ = (b·u)V_sp,  ⟨p_a|H|s_B⟩ = −(a·u)V_sp.

Between transverse parts, a reflection in a plane containing u forbids coupling of perpendicular p orbitals, and rotation makes the two parallel couplings equal. The result is V_π times the scalar product of the transverse parts of a and b, which is a·b − (a·u)(b·u). The parts along u give (a·u)(b·u)V_σ. ∎

**4. Proof of the theorem**

Facing pair: a·u = 1, b·u = −1 and a·b = −1. The factor of V_sp is √3(−1 − 1) = −2√3, that of V_σ is −3, and that of V_π is 3(−1 + 1) = 0. This is T1.

Facing-back: take a = u and b·u = 1/3, so a·b = 1/3. The factor of V_sp is √3(1/3 − 1) = −2/√3, that of V_σ is 3 · 1/3 = 1, and that of V_π is 3(1/3 − 1/3) = 0. This is T2. The reverse choice, a·u = −1/3 and b = −u, gives √3(−1 + 1/3) = −2/√3 and 3(−1/3)(−1) = 1, the same value. There are 3 + 3 = 6 such pairs.

Back-back: a·u = −1/3 and b·u = 1/3. The factor of V_sp is √3(2/3) = 2/√3 and that of V_σ is 3(−1/9) = −1/3. For i = j, a·b = −1, and V_π has the factor

3(−1 + 1/9) = −8/3.

For i ≠ j, a·b = −aᵢ·aⱼ = 1/3, and the factor is

3(1/3 + 1/9) = 4/3.

These are T3, with three pairs, and T4, with six.

For the inverse, s_A and s_B are half-sums of hybrids, so V_ss is one quarter of the sum of all 16 elements, as stated. For V_sp, the sum over all hybrids on A of their couplings to g₀ is T1 + 3T2. The corresponding sum for the three back hybrids on B together is 3T2 + 3T3 + 6T4. Hence

V_sp = ½(√3/2)[−(T1 + 3T2) + (3T2 + 3T3 + 6T4)/3]
     = (√3/4)[−T1 − 2T2 + T3 + 2T4].

From the expressions for p_u on both atoms,

V_σ = (3/4)[−T1 + 3T2/3 + 3T2/3 − (3T3 + 6T4)/9]
    = (3/4)[−T1 + 2T2 − (T3 + 2T4)/3].

Finally, T4 − T3 = (4/3 + 8/3)V_π/4 = V_π. ∎

Remark 1 (sum rule). The change from s and p orbitals to hybrids is orthogonal on each atom, so it preserves the sum of squares of the 16 couplings:

T1² + 6T2² + 3T3² + 6T4² = V_ss² + 2V_sp² + V_σ² + 2V_π².

Remark 2 (another torsion angle). The transverse part of a back direction has squared length 1 − 1/9 = 8/9. If two back hybrids are seen along the bond at torsion angle φ, the scalar product of their transverse parts is (8/9)cos φ, and

T(φ) = (T3 + 2T4)/3 + (2/3)V_π cos φ.

Indeed V_π cancels from T3 + 2T4, and φ = 180° and ±60° return T3 and T4. In an eclipsed bond the angles are 0° for three pairs and ±120° for six. T1 and T2 are unchanged by the twist.

Remark 3 (polar bonds). If the atoms differ, inversion is lost. The two sp integrals become independent and T2 splits into two values, so five bond integrals correspond to five hybrid elements.

The relations hold for any real symmetric operator with the assumed spatial symmetry. They also hold for the overlap between the atoms when the orbitals are orthonormal only within each atom. They were tested with free-atom silicon orbitals from restricted open-shell Hartree-Fock theory, 0.235 nm apart, for the overlap and for the kinetic energy plus attraction to the two bare nuclei. Bond integrals were taken along z and hybrid elements along [111]. The largest difference, relative to the largest hybrid element of the operator, was 1.7 × 10⁻¹⁶, which is rounding error.

**5. What the two-parameter model assumes**

Within one atom, with levels ε_s and ε_p, two different hybrids are coupled by

V1 = (ε_s + 3aᵢ·aⱼ ε_p)/4 = (ε_s − ε_p)/4.

The two-parameter (Weaire-Thorpe) model keeps V1 and T1 and sets T2 = T3 = T4 = 0. The common hybrid energy fixes only the zero of energy. Inserting this choice in the inverse map gives

V_ss = T1/4,  V_sp = −√3 T1/4,  V_σ = −3T1/4,  V_π = 0.

Corollary. The model's interatomic coupling is exact, within assumptions (i)-(iii), if and only if

V_ss : V_sp : V_σ : V_π = 1 : −√3 : −3 : 0.

The condition is sufficient by direct insertion and necessary because the map is invertible.

**6. Values from Harrison scaling**

Harrison's form of the bond integrals is

V = η ħ²/(m d²),

where d is the bond length and m the free-electron mass. With fixed coefficients η, all four T vary as d⁻² and their ratios do not depend on d. This is a nearest-neighbour rule for bond lengths near equilibrium.

Take d = 0.235 nm, a rough value for silicon, so that ħ²/(m d²) = 1.380 eV. The coefficients, in the order ss, sp, σ, π, are model input:

η = −1.32, 1.42, 2.22, −0.63.

In units of ħ²/(m d²),

T1 = (−1.32 − 4.919 − 6.66)/4 = −3.225
T2 = (−1.32 − 1.640 + 2.22)/4 = −0.185
T3 = (−1.32 + 1.640 − 0.74 + 1.68)/4 = 0.315
T4 = (−1.32 + 1.640 − 0.74 − 0.84)/4 = −0.315.

Multiplication by 1.380 eV gives

T1 = −4.45 eV,  T2 = −0.26 eV,  T3 = 0.43 eV,  T4 = −0.43 eV.

The discarded elements are about 6%, 10% and 10% of T1 in magnitude. Together, with their multiplicities, they hold 9.6% of the sum of squares.

T2 is small because V_σ opposes the other two terms, so it is sensitive to the input. A second set of coefficients in use, −1.40, 1.84, 3.24 and −0.81, gives −6.03, −0.10, 0.62 and −0.50 eV. T2 falls by a factor of about 2.6, and the near equality of |T3| and |T4| disappears; that equality belongs to the first set and is not a symmetry.

With the first set, T1 alone implies bond integrals of −1.11, 1.93, 3.34 and 0 eV, against the original −1.82, 1.96, 3.06 and −0.87 eV. V_sp and V_σ are nearly recovered. The main losses are in V_ss and V_π.

For an eclipsed bond at the same d, Remark 2 gives a mean back-back element of (0.435 − 0.870)/3 = −0.145 eV. The three elements at 0° are −0.145 − 0.579 = −0.72 eV, and the six at ±120° are −0.145 + 0.290 = 0.14 eV. The strongest back-back coupling is then between hybrids on the same side of the bond.

**7. How small elements add in the crystal**

Proposition. In the nearest-neighbour diamond crystal with V_ss < 0, V_σ + 2V_π > 0 and V_σ − V_π > 0, the bonding s and p levels at Γ and the bonding p pair at X are

E_s(Γ) = ε_s + T1 + 6T2 + 3T3 + 6T4
E_p(Γ) = ε_p + T1 − 2T2 + 3T3 − 2T4
E_p(X) = ε_p + T1 − 2T2 − T3 + 2T4.

Therefore

E_p(Γ) − E_p(X) = 4(T3 − T4) = −4V_π.

Proof. At Γ the four bonds have equal phases. The s orbitals couple by 4V_ss, which is T1 + 6T2 + 3T3 + 6T4. The s-p couplings cancel because the bond directions sum to zero. For p orbitals, the sum of uᵢuⱼ over the four bonds is (4/3)δᵢⱼ, so equal components couple by

(4/3)(V_σ − V_π) + 4V_π = (4/3)(V_σ + 2V_π).

The bonding level lies below ε_p by this amount. Inserting the inverse map gives

(4/3)(V_σ + 2V_π) = −T1 + 2T2 − (T3 + 2T4)/3 + (8/3)(T4 − T3)
                 = −T1 + 2T2 − 3T3 + 2T4.

At X, with k = (2π/a)(1,0,0) and a the cubic lattice constant, the bonds along (1,1,1), (1,−1,−1), (−1,1,−1) and (−1,−1,1) have phases i, i, −i and −i. The phases sum to zero, so equal p components do not couple. The products u_y u_z are (1, 1, −1, −1)/3, so p_y on one atom and p_z on the other couple with magnitude (4/3)(V_σ − V_π). The signs of u_y, u_z, u_xu_y and u_xu_z each give a vanishing phase sum, so this pair does not mix with s or p_x. Its bonding level lies below ε_p by

(4/3)(V_σ − V_π) = −T1 + 2T2 − (T3 + 2T4)/3 − (4/3)(T4 − T3)
                = −T1 + 2T2 + T3 − 2T4.

Subtracting the two levels gives the final result. ∎

If T1 < 0 alone is kept, there are at least two states at ε_p + T1 for every k. Let φₙ be the phase of bond n, and choose hybrid amplitudes αₙ on A and βₙ = exp(−iφₙ)αₙ on B. The bond coupling then contributes T1. If Σαₙ = 0 and Σβₙ = 0, the states contain no s orbital and the on-site energy is ε_p. These are two conditions on four amplitudes, so at least two solutions remain. The pair is flat for every choice of V1 and T1; refitting these parameters cannot give it dispersion.

For numbers, set ε_p − ε_s = 7 eV, a rough value for silicon, which makes V1 = −1.75 eV. Energies are measured from ε_p, and d and the first set of coefficients are held fixed. The bonding p level at Γ is

−4.450 + 0.510 + 1.304 + 0.870 = −1.77 eV,

where the last three terms come from T2, T3 and T4. They all raise the level, by 2.7 eV in total. For the bonding s level the corresponding shifts are −1.531, 1.304 and −2.609 eV, and the level moves from −11.45 to −14.29 eV. The valence width at Γ grows from 7.0 to 12.5 eV. With T1 alone both levels move by the same T1, which leaves the width at ε_p − ε_s.

At X the upper valence pair lies at −5.24 eV, against −4.45 eV with T1 alone. Its drop from Γ is thus 3.5 eV instead of zero. The discarded elements are individually small, but several of them enter each level with a definite relative sign.

**8. Silicon and the limits of the model**

In real silicon the valence width is roughly 12 eV and the upper valence band falls by roughly 3 eV from Γ to X. The four-integral model with the first set is close to both. The second set, at the same d and ε_p − ε_s, gives 11.7 and 4.5 eV, so the drop is uncertain by about 1 eV from the choice of coefficients alone.

The orthogonality in assumption (i) is not a property of free-atom orbitals. At d their hybrid overlaps, in the order T1 to T4, are 0.67, 0.10, −0.21 and 0.07. For two facing hybrids with energy zero, raw coupling T and overlap S, the levels are T/(1 + S) and −T/(1 − S). Half their difference has the magnitude |T|/(1 − S²), which is 1.8 times |T| for S = 0.67. Harrison's fitted T1 must therefore not be used as a raw element between overlapping atomic hybrids. This estimate treats one pair and depends on the chosen energy zero; it is not a correction to the crystal bands.

At the second-neighbour distance, 0.384 nm, the σ overlap of the p orbitals is still about −0.2, compared with −0.33 at d. Changing the atomic basis from cc-pVTZ to cc-pVQZ moves the hybrid overlaps at d and the bond overlaps at the second-neighbour distance by less than 0.01. Only the s and p functions of each basis are used. For the same triplet atom, adding diffuse functions (aug-cc-pVQZ) moves the hybrid overlaps at d and the p σ overlaps at both distances by less than 0.01 as well. The treatment of the open shell matters more. A restricted Hartree-Fock atom with its two 3p electrons spread evenly over the three p orbitals, in the aug-cc-pVQZ basis, gives hybrid overlaps of 0.64, 0.14, −0.30 and 0.07 at d, and p σ overlaps of −0.23 at d and −0.24 at the second-neighbour distance. The quoted overlaps thus shift by up to about 0.1 with the description of the atom, but the second-neighbour overlap remains sizeable. The distance alone thus does not make the second-neighbour overlap negligible for free-atom orbitals; in the model any effect of second neighbours is left to the fitted nearest-neighbour coefficients. The numerical output lists the remaining values.

Computed results

```
bond length d = 0.235 nm
e_p - e_s = 7.00 eV; V1 = -1.750 eV
hbar^2/(m d^2) = 1.3798 eV
order of bond integrals: ss-sigma, sp-sigma, pp-sigma, pp-pi
order of hybrid elements: T1, T2, T3, T4
Harrison coefficients, main set: -1.32  1.42  2.22  -0.63
bond integrals, main set (eV): -1.821  1.959  3.063  -0.869
T / (hbar^2/(m d^2)), main set: -3.2248  -0.1849  0.3149  -0.3151
T, main set (eV): -4.450  -0.255  0.435  -0.435
T2/T1, T3/T1, T4/T1, main set: 0.0573  -0.0977  0.0977
share of sum of squares, T1..T4 (%): 90.45  1.78  2.59  5.18
discarded share of sum of squares (%): 9.55
bond integrals implied by T1 alone (eV): -1.112  1.927  3.337  0.000
energies below are relative to e_p
Gamma, bonding s: full -14.285 eV, T1 only -11.450 eV
Gamma, bonding p: full -1.766 eV, T1 only -4.450 eV
X, upper valence pair: full -5.243 eV, T1 only -4.450 eV
shift of Gamma bonding s from T2, T3, T4 (eV): -1.531  1.304  -2.609
shift of Gamma bonding p from T2, T3, T4 (eV): 0.510  1.304  0.870
valence width at Gamma: full 12.519 eV, T1 only 7.000 eV
upper valence drop Gamma to X: full 3.477 eV, T1 only 0.000 eV
Harrison coefficients, second set: -1.40  1.84  3.24  -0.81
T / (hbar^2/(m d^2)), second set: -4.3735  -0.0712  0.4512  -0.3588
T, second set (eV): -6.035  -0.098  0.623  -0.495
second set: valence width at Gamma 11.747 eV, drop Gamma to X 4.471 eV
free-atom ROHF overlaps, s and p functions of cc-pVQZ:
bond overlaps at d: 0.268  -0.413  -0.327  0.274
hybrid overlaps at d, T1..T4 pattern: 0.670  0.104  -0.207  0.066
second-neighbour distance = 0.3838 nm
bond overlaps at second-neighbour distance: 0.044  -0.117  -0.195  0.057
largest cc-pVTZ to cc-pVQZ shift: hybrids at d 0.00514, second neighbour 0.00649
largest relative error of the map on integrals: 1.7e-16
```
